# Leakage instability of uniform negative capacitance with a floating metal: a program that tests the result

```python
"""Leakage instability of a uniform negative-capacitance state.

Stack: ferroelectric / floating metal / dielectric, all quantities per area.
D      displacement in the ferroelectric; sigma = charge on the floating metal
cd     dielectric capacitance; V_d = (D + sigma)/cd; V_f = V - V_d
Static ferroelectric voltage = -a*D + b*D**3, with a, b > 0
r      viscosity times ferroelectric thickness
gf, gd leakage conductances of ferroelectric and dielectric
Result under test: if cd < 1/a, D = 0 is stable at fixed sigma, but any leakage
makes it a saddle, with slow growth time (1/a - cd)/(gf + gd).
The program also tests the nonlinear escape, biased states and lateral domains.
Internal units are SI; printed units are those used by device engineers.
"""
import numpy as np
from types import SimpleNamespace
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize


def ohmic(voltage):
    return voltage


def rates(y, bias, p, leak=ohmic):
    displacement, charge = y[0], y[1]
    v_d = (displacement + charge) / p.cd
    v_f = bias - v_d
    static_voltage = -p.a * displacement + p.b * displacement**3
    return np.array([(v_f - static_voltage) / p.r,
                     p.gf * leak(v_f) - p.gd * leak(v_d)])


def jacobian(y, bias, p):
    """Complex-step derivative of the circuit equations."""
    columns = []
    for j in range(2):
        shifted = np.array(y, dtype=complex)
        shifted[j] += 1e-30j
        columns.append(rates(shifted, bias, p).imag / 1e-30)
    return np.array(columns).T


def steady_states(bias, p):
    """Find all steady states by eliminating sigma numerically."""
    def balanced_charge(d):
        at_zero = rates([d, 0.0], bias, p)[1]
        at_one = rates([d, 1.0], bias, p)[1]
        return -at_zero / (at_one - at_zero)

    def residual(d):
        return rates([d, balanced_charge(d)], bias, p)[0]

    grid = np.linspace(-2, 2, 402) * np.sqrt(p.a / p.b)
    values = [residual(d) for d in grid]
    roots = [brentq(residual, grid[i], grid[i + 1], xtol=1e-14)
             for i in range(len(grid) - 1) if values[i] * values[i + 1] < 0]
    return [(d, balanced_charge(d)) for d in roots]


def integrate(y0, end, bias, p, leak=ohmic, **options):
    return solve_ivp(lambda t, y: rates(y, bias, p, leak), (0, end), y0,
                     method="Radau", rtol=1e-8, atol=1e-12, **options)


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# Example inputs; material parameters are rough, rounded choices.
t_f, t_d = 10e-9, 4e-9
p_r, e_c = 0.20, 1e8
eps_d = 3.9
viscosity = 100.0
g_f, g_d = 1e-3, 4e-3
sigma0 = -1e-3
alpha_abs = 3 * np.sqrt(3) * e_c / (2 * p_r)
device = SimpleNamespace(
    a=alpha_abs * t_f, b=alpha_abs * t_f / p_r**2,
    cd=eps_d * const.epsilon_0 / t_d, r=viscosity * t_f, gf=g_f, gd=g_d)
c_f = 1 / device.a
g_total = g_f + g_d
tau = (c_f - device.cd) / g_total
v_c = e_c * t_f
assert device.cd < c_f


# Energy: fixed metal charge gives one central minimum; free charge does not.
def energy(d, charge, p=device):
    return -p.a*d**2/2 + p.b*d**4/4 + (d + charge)**2/(2*p.cd)


energy_scale = device.a * p_r**2
fixed = minimize(lambda x: energy(x[0]*p_r, 0.0)/energy_scale, [0.8],
                 method="Nelder-Mead", options={"xatol": 1e-8, "fatol": 1e-14})
free = minimize(lambda x: energy(x[0]*p_r, x[1]*p_r)/energy_scale, [0.05, 0.0],
                method="Nelder-Mead",
                options={"xatol": 1e-8, "fatol": 1e-14, "maxiter": 4000})
assert abs(fixed.x[0]) < 1e-5
assert abs(abs(free.x[0]) - 1) < 1e-5 and abs(free.x.sum()) < 1e-5

# Linear growth from the full circuit, and the no-leakage control.
eigenvalues = np.linalg.eigvals(jacobian([0.0, 0.0], 0.0, device)).real
growth = eigenvalues.max()
assert abs(growth * tau - 1) < 1e-5
isolated = SimpleNamespace(**{**vars(device), "gf": 0.0, "gd": 0.0})
isolated_eigs = np.linalg.eigvals(jacobian([0.0, 0.0], 0.0, isolated)).real
assert isolated_eigs.max() < 1e-6 and isolated_eigs.min() < -1e6

# Random biased circuits: only positive ferroelectric slope gives stability.
rng = np.random.default_rng(7)
for _ in range(25):
    trial = SimpleNamespace(
        a=1.0, b=1.0, cd=rng.uniform(0.1, 0.95), r=10**rng.uniform(-2, 2),
        gf=10**rng.uniform(-2, 1), gd=10**rng.uniform(-2, 1))
    limit = 2/(3*np.sqrt(3)) * (trial.gf + trial.gd)/trial.gd
    bias = limit * rng.uniform(0.1, 0.9) * rng.choice([-1, 1])
    states = steady_states(bias, trial)
    assert len(states) == 3
    for d, charge in states:
        unstable = np.linalg.eigvals(
            jacobian([d, charge], bias, trial)).real.max() > 0
        assert unstable == (-trial.a + 3*trial.b*d**2 < 0)
v_bistable = v_c * g_total / g_d
assert len(steady_states(0.98*v_bistable, device)) == 3
assert len(steady_states(1.02*v_bistable, device)) == 1


# Nonlinear escape: full stiff integration against the integrated slow law.
def initial_displacement(charge):
    return brentq(lambda d: rates([d, charge], 0.0, device)[0], 0, p_r,
                  xtol=1e-15)


def escape_time(d0, d1):
    return ((c_f-device.cd)*np.log(d1/d0)
            + (c_f+2*device.cd)/2*np.log((p_r**2-d0**2)/(p_r**2-d1**2)))/g_total


def half_way(t, y):
    return y[0] - p_r/2


d0 = initial_displacement(sigma0)
t_half = escape_time(d0, p_r/2)
t_half_small = escape_time(initial_displacement(sigma0/10), p_r/2)
path = integrate([0.0, sigma0], 300, 0.0, device, events=half_way,
                 t_eval=np.linspace(0, 300, 3001))
assert path.success and len(path.t_events[0]) == 1
t_half_full = path.t_events[0][0]
assert abs(t_half_full/t_half - 1) < 1e-4
assert abs(path.y[0, -1]/p_r - 1) < 1e-5
assert abs(path.y[1, -1]/p_r + 1) < 1e-5
v_peak = np.max(np.abs(path.y.sum(axis=0)/device.cd))
assert abs(v_peak/v_c - 1) < 1e-3
control = integrate([0.0, sigma0], 300, 0.0, isolated)
assert control.success and abs(control.y[0, -1]/d0 - 1) < 1e-5

# Energy balance, with viscosity raised so both loss channels matter.
viscous = SimpleNamespace(**{**vars(device), "r": 500.0})


def with_losses(t, y):
    change = rates(y[:2], 0.0, viscous)
    v_d = (y[0] + y[1])/viscous.cd
    return [*change, viscous.r*change[0]**2, g_total*v_d**2]


loss_path = solve_ivp(with_losses, (0, 2000), [0.02, 0.0, 0.0, 0.0],
                      method="Radau", rtol=1e-9, atol=1e-12)
assert loss_path.success
d_end, charge_end, heat_fe, heat_leak = loss_path.y[:, -1]
energy_drop = energy(0.02, 0.0) - energy(d_end, charge_end)
assert abs((heat_fe + heat_leak)/energy_drop - 1) < 1e-5
assert min(heat_fe, heat_leak) > 0.01*energy_drop

# Leakage without any ohmic part still destroys the central state.
cubic = integrate([0.0, -0.02], 1e7, 0.0, device, leak=lambda v: v**3)
assert cubic.success and abs(cubic.y[0, -1]/p_r - 1) < 0.01

# Fast voltage amplification followed by exponential departure.
step = 0.01
step_path = integrate([0.0, 0.0], tau, step, device, t_eval=[1e-6, tau])
assert step_path.success
gain_fast, gain_tau = step_path.y.sum(axis=0)/device.cd/step
gain = c_f/(c_f-device.cd)
share = g_f/g_total
assert abs(gain_fast/gain - 1) < 1e-3
assert abs(gain_tau/(share + (gain-share)*np.e) - 1) < 1e-3

# Lateral domains: metal couples only to the mean displacement.
wall_width = 0.5e-9
gradient = alpha_abs*wall_width**2/2
domain_width = np.pi*np.sqrt(gradient/alpha_abs)
x = np.linspace(-4*wall_width, 4*wall_width, 4001)
profile = p_r*np.tanh(x/wall_width)
curvature = np.diff(profile, 2)/(x[1]-x[0])**2
inside = profile[1:-1]
wall_residual = (-alpha_abs*inside + alpha_abs/p_r**2*inside**3
                 - gradient*curvature)
assert np.max(np.abs(wall_residual)) < 1e-4*alpha_abs*p_r


def lowest_lateral_curvature(width, cells=160):
    laplace = 2*np.eye(cells) - np.eye(cells, k=1) - np.eye(cells, k=-1)
    laplace[0, 0] = laplace[-1, -1] = 1
    matrix = t_f*(-alpha_abs*np.eye(cells)
                  + gradient*laplace/(width/cells)**2)
    matrix += np.ones((cells, cells))/(cells*device.cd)
    return np.linalg.eigvalsh(matrix)[0]


assert lowest_lateral_curvature(0.97*domain_width) > 0
assert lowest_lateral_curvature(1.03*domain_width) < 0

# Sizes of neglected effects, using rough inputs.
barrier_ev, mass_ratio = 3.0, 0.4
breakdown_field = 1e9
leak_voltage = 0.2
activation_ev, t_cool, t_hot = 0.5, 300.0, 358.0


def tunnel_current(voltage):
    """Zero-temperature WKB current through a tilted barrier."""
    mass = mass_ratio*const.m_e

    def integrand(depth_ev):
        high = barrier_ev + depth_ev
        mean_root = 2*(high**1.5-(high-voltage)**1.5)/(3*voltage)
        action = 2*t_d*np.sqrt(2*mass*const.e)*mean_root/const.hbar
        return min(depth_ev, voltage)*np.exp(-action)

    integral = quad(integrand, 0, 5, points=[voltage], epsabs=0,
                    epsrel=1e-7, limit=200)[0]
    return 4*np.pi*const.m_e*const.e**3/const.h**3*integral


j_tunnel = tunnel_current(v_c)
j_ohmic = g_d*v_c
sinh_path = integrate(
    [0.0, sigma0], 300, 0.0, device,
    leak=lambda v: leak_voltage*np.sinh(v/leak_voltage), events=half_way)
assert sinh_path.success and len(sinh_path.t_events[0]) == 1
t_half_sinh = sinh_path.t_events[0][0]
assert t_half_sinh < t_half
k_ev = const.k/const.e
heat_factor = np.exp(activation_ev/k_ev*(1/t_cool-1/t_hot))

show("Ferroelectric thickness", t_f*1e9, "nm")
show("SiO2 thickness", t_d*1e9, "nm")
show("SiO2 relative permittivity", eps_d, "")
show("Remanent displacement", p_r*100, "uC/cm2")
show("Coercive field", e_c/1e8, "MV/cm")
show("Ferroelectric leakage conductance", g_f/1e4, "S/cm2")
show("SiO2 leakage conductance", g_d/1e4, "S/cm2")
show("Total leakage conductance", g_total/1e4, "S/cm2")
show("Ferroelectric viscosity (rough)", viscosity, "ohm m")
show("Landau alpha", -alpha_abs, "m/F")
show("Landau beta", alpha_abs/p_r**2, "m5/(F C2)")
show("Magnitude of ferroelectric capacitance", c_f*100, "uF/cm2")
show("SiO2 capacitance", device.cd*100, "uF/cm2")
show("Floating-node capacitance", (device.cd-c_f)*100, "uF/cm2")
show("Fast relaxation time", -1e9/eigenvalues.min(), "ns")
show("Growth time, formula", tau, "s")
show("Growth time, Jacobian", 1/growth, "s")
show("Initial metal charge", sigma0*100, "uC/cm2")
show("Initial slow displacement", d0*100, "uC/cm2")
show("Displacement at half escape", p_r*50, "uC/cm2")
show("Half-escape time, formula", t_half, "s", 6)
show("Half-escape time, integration", t_half_full, "s", 6)
show("Half-escape time, tenfold smaller seed", t_half_small, "s")
show("Final displacement", path.y[0, -1]*100, "uC/cm2")
show("Final metal charge", path.y[1, -1]*100, "uC/cm2")
show("Isolated displacement after 300 s", control.y[0, -1]*100, "uC/cm2")
show("Final well relaxation time", (c_f+2*device.cd)/(2*g_total), "s")
show("Fast voltage gain", gain_fast, "")
show("Voltage gain after one growth time", gain_tau, "")
show("Resistive voltage share of SiO2", share, "")
show("Slow-bias bistability limit", v_bistable, "V")
show("Peak SiO2 voltage", v_peak, "V")
show("Peak SiO2 field", v_peak/t_d/1e8, "MV/cm")
show("Breakdown field (rough input)", breakdown_field/1e8, "MV/cm")
show("Peak field / breakdown field", v_peak/t_d/breakdown_field, "")
show("Domain-wall tanh width (rough input)", wall_width*1e9, "nm")
show("Largest domain-free width", domain_width*1e9, "nm")
show("Long-wave domain growth time", viscosity/alpha_abs*1e9, "ns")
show("Tunnel barrier (rough input)", barrier_ev, "eV")
show("Tunnel mass / electron mass (rough input)", mass_ratio, "")
show("Tunnel current at coercive voltage", j_tunnel/1e4, "A/cm2", 2)
show("Ohmic current at coercive voltage", j_ohmic/1e4, "A/cm2")
show("Tunnel / ohmic current", j_tunnel/j_ohmic, "", 2)
show("Sinh-leakage voltage scale (rough input)", leak_voltage, "V")
show("Half-escape time with sinh leakage", t_half_sinh, "s")
show("Leakage activation energy (rough input)", activation_ev, "eV")
show("Cool temperature", t_cool, "K")
show("Hot temperature", t_hot, "K")
show("Leakage increase when hot", heat_factor, "times", 2)
show("Growth time with hot leakage only", tau/heat_factor, "s", 2)
print("done: every assertion held")
```

Running it gives:

```
Ferroelectric thickness: 10 nm
SiO2 thickness: 4 nm
SiO2 relative permittivity: 3.9
Remanent displacement: 20 uC/cm2
Coercive field: 1 MV/cm
Ferroelectric leakage conductance: 1e-07 S/cm2
SiO2 leakage conductance: 4e-07 S/cm2
Total leakage conductance: 5e-07 S/cm2
Ferroelectric viscosity (rough): 100 ohm m
Landau alpha: -1.299e+09 m/F
Landau beta: 3.248e+10 m5/(F C2)
Magnitude of ferroelectric capacitance: 7.698 uF/cm2
SiO2 capacitance: 0.8633 uF/cm2
Floating-node capacitance: -6.835 uF/cm2
Fast relaxation time: 9.723 ns
Growth time, formula: 13.67 s
Growth time, Jacobian: 13.67 s
Initial metal charge: -0.1 uC/cm2
Initial slow displacement: 0.1126 uC/cm2
Displacement at half escape: 10 uC/cm2
Half-escape time, formula: 64.0352 s
Half-escape time, integration: 64.0352 s
Half-escape time, tenfold smaller seed: 95.51 s
Final displacement: 20 uC/cm2
Final metal charge: -20 uC/cm2
Isolated displacement after 300 s: 0.1126 uC/cm2
Final well relaxation time: 9.425 s
Fast voltage gain: 1.126
Voltage gain after one growth time: 2.718
Resistive voltage share of SiO2: 0.2
Slow-bias bistability limit: 1.25 V
Peak SiO2 voltage: 1 V
Peak SiO2 field: 2.5 MV/cm
Breakdown field (rough input): 10 MV/cm
Peak field / breakdown field: 0.25
Domain-wall tanh width (rough input): 0.5 nm
Largest domain-free width: 1.111 nm
Long-wave domain growth time: 76.98 ns
Tunnel barrier (rough input): 3 eV
Tunnel mass / electron mass (rough input): 0.4
Tunnel current at coercive voltage: 4.4e-10 A/cm2
Ohmic current at coercive voltage: 4e-07 A/cm2
Tunnel / ohmic current: 0.0011
Sinh-leakage voltage scale (rough input): 0.2 V
Half-escape time with sinh leakage: 46.49 s
Leakage activation energy (rough input): 0.5 eV
Cool temperature: 300 K
Hot temperature: 358 K
Leakage increase when hot: 23 times
Growth time with hot leakage only: 0.6 s
done: every assertion held
```
